# Fermi-liquid decay rates and the two-dimensional logarithm, derived twice: a numerical check

```python
"""
Result under test: golden-rule relaxation rate of an electron at energy eps
above the Fermi energy EF, contact coupling U between opposite spins, g = N U:
  3D: hbar/tau = (pi/4) g^2 [eps^2 + (pi T)^2] / EF
  2D: hbar/tau = g^2/(pi EF) {[eps^2+(pi T)^2] ln(4 EF/T) - T^2 B(eps/T)}
with B(x) = 2 Int dy y [n(y) + f(y-x)] ln|y|, n Bose and f Fermi function.
T stands for k_B T; N is the density of states per spin at EF.
Internal units: hbar^2/2m = 1, kF = 1, hence EF = 1; rates are divided by g^2.
The reference side integrates the golden rule over the momentum transfer q
with exact parabolic kinematics: k3 = k1 - q, k4 = k2 + q.
theta is the angle between the colliding momenta k1 and k2.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import expit
import mpmath as mp

PI = np.pi


def gauss(n):
    """Gauss-Legendre nodes and weights on (0, 1)."""
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (x + 1), 0.5 * w


def prefactor(dim):
    """2 pi U^2/(2 pi)^(2 dim), divided by g^2 = (N U)^2."""
    dos = 1 / (4 * PI) if dim == 2 else 1 / (4 * PI**2)
    return 2 * PI / (dos**2 * (2 * PI)**(2 * dim))


def constant_amplitude(q, cos_theta):
    return 1.0


def full_rate(dim, eps, T, weight=constant_amplitude):
    """Out plus in rate by quadrature over omega, angle(k1,k3) and k2_perp.
    weight multiplies U^2; in 3D it may depend on q only."""
    k1 = np.sqrt(1 + eps)
    x, wx = gauss(44)
    y, wy = gauss(44)
    total = 0.0
    for sign in (1, -1):
        length = 22 * T + (max(eps, 0) if sign > 0 else 0)
        omega = (sign * length * x**3)[:, None, None]
        w_omega = (3 * length * x**2 * wx)[:, None, None]
        k3 = np.sqrt(1 + eps - omega)
        f3 = expit(-(eps - omega) / T)
        for near_forward in (True, False):
            t, wt = gauss(140 if near_forward else 70)
            t, wt = t[None, :, None], wt[None, :, None]
            # logarithmic grid in the distance of the angle from 0 or pi
            if near_forward:
                start = 1e-3 * np.abs(omega) * np.sqrt(T)
            else:
                start = 1e-4 * np.sqrt(T) * np.ones_like(omega)
            span = np.log(PI / 2 / start)
            delta = start * np.exp(span * t)
            w_delta = delta * span * wt
            half = np.sin(delta / 2) if near_forward else np.cos(delta / 2)
            q = np.sqrt((omega / (k1 + k3))**2 + 4 * k1 * k3 * half**2)
            k2_par = (omega - q**2) / (2 * q)
            room = 1 - k2_par**2
            low = np.sqrt(np.maximum(0, room - np.maximum(omega, 0) - 18 * T))
            high = np.sqrt(np.maximum(0, room + np.maximum(-omega, 0) + 18 * T))
            k2_perp = low + (high - low) * y
            w_perp = (high - low) * wy
            e2 = k2_par**2 + k2_perp**2 - 1
            f2, f4 = expit(-e2 / T), expit(-(e2 + omega) / T)
            occupation = f2 * (1 - f4) * (1 - f3) + (1 - f2) * f4 * f3
            k1_par = k2_par + q
            k1_perp = k1 * k3 * np.sin(delta) / q
            k2 = np.sqrt(1 + e2)
            if dim == 2:
                measure = w_omega * w_delta * w_perp / (2 * q)
            else:
                measure = (PI * k3 * np.sin(delta) * w_omega * w_delta
                           * PI * k2_perp * w_perp / (2 * q))
            for side in (1, -1):
                cos_theta = (k1_par * k2_par + side * k1_perp * k2_perp) / (k1 * k2)
                total += np.sum(measure * occupation * weight(q, cos_theta))
    return prefactor(dim) * total


def full_rate_2d_zero_T(eps):
    """Zero-temperature 2D rate; the k2_perp interval is measured exactly."""
    x, wx = gauss(60)
    omega = (eps * x**2)[:, None]
    w_omega = (2 * eps * x * wx)[:, None]
    k1, k3 = np.sqrt(1 + eps), np.sqrt(1 + eps - omega)
    t, wt = gauss(1500)
    total = 0.0
    for near_forward in (True, False):
        start = 1e-3 * (omega**1.5 if near_forward else omega**0.5)
        span = np.log(PI / 2 / start)
        delta = start * np.exp(span * t)
        half = np.sin(delta / 2) if near_forward else np.cos(delta / 2)
        q = np.sqrt((omega / (k1 + k3))**2 + 4 * k1 * k3 * half**2)
        room = 1 - ((omega - q**2) / (2 * q))**2
        interval = 2 * (np.sqrt(np.maximum(0, room))
                        - np.sqrt(np.maximum(0, room - omega)))
        total += np.sum(w_omega * delta * span * wt * interval / (2 * q))
    return prefactor(2) * total


def bose_fermi(y, x):
    """y [n(y) + f(y - x)], finite at y = 0."""
    bose = 1.0 if y == 0 else y / np.expm1(y)
    return bose + y * expit(x - y)


def log_moment(x):
    """B(x) of the 2D law."""
    def integrand(y):
        return 2 * bose_fermi(y, x) * np.log(abs(y))
    pieces = [(-40, -1), (-1, 0), (0, 1), (1, 1 + x + 40)]
    return sum(quad(integrand, a, b, limit=200)[0] for a, b in pieces)


def law_3d(eps, T):
    return PI / 4 * (eps**2 + (PI * T)**2)


def law_2d(eps, T):
    return ((eps**2 + (PI * T)**2) * np.log(4 / T) - T**2 * log_moment(eps / T)) / PI


# --- energy integral from its definition, energies in units of T ---
grid = np.arange(-45, 45.001, 0.25)
e3, e4 = np.meshgrid(grid, grid, indexing="ij")
print("Energy integral J/T^2: eps/T, direct sum, (x^2+pi^2)/2")
for x in (0.0, 1.7, 5.0):
    f2, f3, f4 = expit(-(e3 + e4 - x)), expit(-e3), expit(-e4)
    out = np.sum(f2 * (1 - f3) * (1 - f4)) * 0.25**2
    both = out + np.sum((1 - f2) * f3 * f4) * 0.25**2
    assert abs(both - (x**2 + PI**2) / 2) < 1e-6
    assert abs(out / both - expit(x)) < 1e-6
    print(f"  {x:.1f}  {both:.6f}  {(x**2 + PI**2) / 2:.6f}  out share {out / both:.4f}")
for y, x in ((2.3, 1.1), (-1.4, 0.6)):
    f3 = expit(-(x - y))
    f2, f4 = expit(-(grid - y)), expit(-grid)
    inner = np.sum(f2 * (1 - f4) * (1 - f3) + (1 - f2) * f4 * f3) * 0.25
    assert abs(inner - bose_fermi(y, x)) < 1e-8

# --- kinematic identity on random collisions in the plane ---
rng = np.random.default_rng(1)
for _ in range(20):
    p1, p2 = rng.normal(size=2), rng.normal(size=2)
    K, kappa = p1 + p2, (p1 - p2) / 2
    a = rng.uniform(0, 2 * PI)
    turned = np.array([np.cos(a) * kappa[0] - np.sin(a) * kappa[1],
                       np.sin(a) * kappa[0] + np.cos(a) * kappa[1]])
    p3, p4 = K / 2 + turned, K / 2 - turned
    left = (K[0] * turned[1] - K[1] * turned[0])**2
    right = ((p1[0] * p2[1] - p1[1] * p2[0])**2
             + (p1 @ p1 - p3 @ p3) * (p1 @ p1 - p4 @ p4))
    assert abs(left - right) < 1e-10 * (1 + abs(left))

# --- angular integrals ---
angular_3d = quad(lambda th: np.sin(th) / (2 * np.cos(th / 2)), 0, PI)[0]
assert abs(angular_3d - 2) < 1e-8
print(f"3D angular integral: {angular_3d:.6f}")
print("2D angular integral times EF: A/EF^2, quadrature, 2 ln(16 EF^2/|A|)")
for A in (1e-4, -1e-4):
    first = 0.0 if A > 0 else np.arcsin(np.sqrt(-A))
    # theta = first + s^2 removes the end-point singularity for A < 0
    def angular(s):
        th = first + s * s
        if A > 0:
            square = np.sin(th)**2 + A
        else:
            square = np.sin(s * s) * np.sin(2 * first + s * s)
        return 2 * s / np.sqrt(square) if s > 0 else 0.0
    value = 4 * quad(angular, 0, np.sqrt(PI / 2 - first), limit=400)[0]
    estimate = 2 * np.log(16 / abs(A))
    assert abs(value / estimate - 1) < 1e-3
    print(f"  {A:+.0e}  {value:.4f}  {estimate:.4f}")

# --- constant of the thermal 2D limit ---
c_thermal = float(1 - mp.euler + mp.zeta(2, derivative=1) / mp.zeta(2) + mp.log(2) / 3)
assert abs(log_moment(0.0) / PI**2 - c_thermal) < 1e-6
print(f"Thermal constant c: {c_thermal:.5f}")

# --- full golden rule against the low-energy laws ---
T = 2e-4
print(f"Full integration / law at T/EF = {T:.0e}: eps/T, 3D, 2D")
for x in (0.0, 2.0, 4.0):
    r3 = full_rate(3, x * T, T) / law_3d(x * T, T)
    r2 = full_rate(2, x * T, T) / law_2d(x * T, T)
    assert abs(r3 - 1) < 5e-3 and abs(r2 - 1) < 5e-3
    print(f"  {x:.0f}  {r3:.5f}  {r2:.5f}")

# 3D angular average for U^2 proportional to (q/2kF)^2
average = 0.5 * quad(lambda th: np.sin(th / 2)**3, 0, PI)[0] \
    * quad(lambda psi: np.sin(psi / 2)**2 / (2 * PI), 0, 2 * PI)[0]
ratio = full_rate(3, 0.0, T, lambda q, c: q**2 / 4) / law_3d(0.0, T)
assert abs(ratio / average - 1) < 5e-3
print(f"3D, U^2 times (q/2kF)^2: full {ratio:.5f}, angular average {average:.5f}")

# 2D: removing collinear and head-on pairs removes the logarithm
print("2D, U^2 times sin^2(theta): T/EF, eps/T, full/{[eps^2+(pi T)^2]/(pi EF)}")
for temp, x in ((2e-4, 0.0), (2e-4, 3.0), (2e-3, 0.0)):
    ratio = full_rate(2, x * temp, temp, lambda q, c: 1 - c**2) \
        / (((x * temp)**2 + (PI * temp)**2) / PI)
    assert abs(ratio - 1) < 1e-2
    print(f"  {temp:.0e}  {x:.0f}  {ratio:.5f}")
# collinear and head-on halves are equal
share = full_rate(2, 0.0, T, lambda q, c: (1 + c) / 2) / full_rate(2, 0.0, T)
assert abs(share - 0.5) < 3e-3
print(f"2D share with weight cos^2(theta/2): {share:.5f}")

# --- zero temperature in 2D ---
print("2D, T=0: eps/EF, pi*EF*(hbar/tau)/(g eps)^2 full, ln(4EF/eps)+1/2")
scaled = []
for eps in (1e-3, 1e-4):
    scaled.append(PI * full_rate_2d_zero_T(eps) / eps**2)
    expected = np.log(4 / eps) + 0.5
    assert abs(scaled[-1] / expected - 1) < 5e-3
    print(f"  {eps:.0e}  {scaled[-1]:.4f}  {expected:.4f}")
growth = scaled[1] - scaled[0]
assert abs(growth / np.log(10) - 1) < 0.03
print(f"Growth per decade: {growth:.4f}; ln 10 = {np.log(10):.4f}")

# --- worked example with round model parameters ---
EF_meV, g, T_K, eps_meV = 10.0, 0.2, 1.0, 0.5
kB = constants.k / constants.e * 1e3           # meV/K
hbar = constants.hbar / constants.e * 1e15     # meV ps
t = kB * T_K / EF_meV
print(f"Example: EF = {EF_meV:.1f} meV, g = {g:.1f}, T = {T_K:.1f} K")
print(f"  k_B T = {kB * T_K:.5f} meV, k_B T/EF = {t:.6f}, hbar = {hbar:.6f} meV ps")
print(f"  ln(4 EF/k_B T) = {np.log(4 / t):.4f}")
for energy in (0.0, eps_meV):
    e = energy / EF_meV
    print(f"  eps = {energy:.1f} meV, eps/k_B T = {e / t:.4f}, B = {log_moment(e / t):.4f}")
    for dim, law in ((3, law_3d), (2, law_2d)):
        formula = g**2 * EF_meV * law(e, t)
        full = g**2 * EF_meV * full_rate(dim, e, t)
        assert abs(full / formula - 1) < 0.05
        print(f"    {dim}D hbar/tau: law {formula * 1e3:.4f} ueV, "
              f"full {full * 1e3:.4f} ueV; tau (law) {hbar / formula:.1f} ps")
cold = t / 10
gain = (law_2d(0.0, cold) / cold**2) / (law_2d(0.0, t) / t**2)
gain_full = (full_rate(2, 0.0, cold) / cold**2) / (full_rate(2, 0.0, t) / t**2)
assert abs(gain_full / gain - 1) < 0.03
print(f"  2D rate/T^2 at 0.1 K over that at 1 K: law {gain:.4f}, full {gain_full:.4f}")

print("every check passed")
```

Output:

```
Energy integral J/T^2: eps/T, direct sum, (x^2+pi^2)/2
  0.0  4.934802  4.934802  out share 0.5000
  1.7  6.379802  6.379802  out share 0.8455
  5.0  17.434802  17.434802  out share 0.9933
3D angular integral: 2.000000
2D angular integral times EF: A/EF^2, quadrature, 2 ln(16 EF^2/|A|)
  +1e-04  23.9654  23.9659
  -1e-04  23.9664  23.9659
Thermal constant c: 0.08387
Full integration / law at T/EF = 2e-04: eps/T, 3D, 2D
  0  0.99983  0.99993
  2  0.99965  0.99983
  4  0.99943  0.99973
3D, U^2 times (q/2kF)^2: full 0.33325, angular average 0.33333
2D, U^2 times sin^2(theta): T/EF, eps/T, full/{[eps^2+(pi T)^2]/(pi EF)}
  2e-04  0  1.00000
  2e-04  3  0.99980
  2e-03  0  1.00003
2D share with weight cos^2(theta/2): 0.49997
2D, T=0: eps/EF, pi*EF*(hbar/tau)/(g eps)^2 full, ln(4EF/eps)+1/2
  1e-03  8.7914  8.7940
  1e-04  11.0964  11.0966
Growth per decade: 2.3051; ln 10 = 2.3026
Example: EF = 10.0 meV, g = 0.2, T = 1.0 K
  k_B T = 0.08617 meV, k_B T/EF = 0.008617, hbar = 0.658212 meV ps
  ln(4 EF/k_B T) = 6.1403
  eps = 0.0 meV, eps/k_B T = 0.0000, B = 0.8278
    3D hbar/tau: law 0.2302 ueV, full 0.2285 ueV; tau (law) 2858.7 ps
    2D hbar/tau: law 0.5652 ueV, full 0.5652 ueV; tau (law) 1164.7 ps
  eps = 0.5 meV, eps/k_B T = 5.8023, B = 50.3268
    3D hbar/tau: law 1.0156 ueV, full 0.9819 ueV; tau (law) 648.1 ps
    2D hbar/tau: law 2.0517 ueV, full 2.0239 ueV; tau (law) 320.8 ps
  2D rate/T^2 at 0.1 K over that at 1 K: law 1.3802, full 1.3800
every check passed
```
